# Mass transfer at the centre of an impinging jet: limits and scaling

## Model and dimensional analysis

A steady, laminar, axisymmetric jet strikes a flat wafer at $z=0$. We take the gas as isothermal, with constant density $\rho$ and kinematic viscosity $\nu$, and no slip at the wafer. It carries a dilute precursor of diffusivity $D$ and uniform incoming concentration $c_\infty$, which does not react in the gas.

We model the stagnation region as an unbounded plane with outer radial velocity $ar$. "Strain rate" means this $a$; the outer axial velocity gradient is $-2a$. The flux $J$ to a perfectly absorbing wafer defines the mass-transfer coefficient $k=J/c_\infty$.

The five quantities $k,a,\nu,D,r$ involve two dimensions, length and time, so they form three groups. With $L=\sqrt{\nu/a}$ these are the Sherwood number $\mathrm{Sh}=kL/D$, the Schmidt number $\mathrm{Sc}=\nu/D$, and $r/L$.

## Removing the radius

With $\eta=z/L$, the radial and axial velocities $u=arf'(\eta)$ and $w=-2\sqrt{a\nu}\,f(\eta)$ satisfy continuity. The axial pressure gradient is then independent of $r$, so the radial gradient keeps its outer value $-\rho a^2r$ at every height. The radial Navier–Stokes equation becomes

$$f'''+2ff''-f'^2+1=0,\qquad f(0)=f'(0)=0,\quad f'(\infty)=1.$$

At the wall $f'''(0)=-1$, and differentiation gives $f''''+2ff'''=0$. Hence $f'''=-e^{-2F}$, where $F=\int_0^\eta f\,d\eta'$. Integrating once and twice, with $f''(\infty)=0$, gives

$$s\equiv f''(0)=\int_0^\infty e^{-2F}d\eta,\qquad \int_0^\infty \eta\,e^{-2F}d\eta=1.\tag{1}$$

Near the wall $F=s\eta^3/6-\eta^4/24+O(\eta^7)$. Far from it $f\to\eta-\delta$, with a remainder that decays as a Gaussian. Joining the wall series numerically to this far field and imposing (1) gives $s$ = 1.312 and $\delta$ = 0.569.

For $c=c_\infty\theta(\eta)$, the convection–diffusion equation reads $\theta''+2\,\mathrm{Sc}\,f\theta'=0$, with $\theta(0)=0$ and $\theta(\infty)=1$. Thus $\theta'\propto e^{-2\,\mathrm{Sc}\,F}$, and since $\mathrm{Sh}=\theta'(0)$,

$$\frac1{\mathrm{Sh}}=\int_0^\infty e^{-2\,\mathrm{Sc}\,F}d\eta,\qquad k=D\sqrt{\frac a\nu}\;\mathrm{Sh}.\tag{2}$$

The radius has dropped out: within the stagnation region, $k$ is uniform and proportional to $a^{1/2}$ at every Schmidt number.

## Large Schmidt number

For $\mathrm{Sc}\gg1$ the integrand of (2) is confined near the wall. Put $\eta=\ell t$ with $\ell=[3/(s\,\mathrm{Sc})]^{1/3}$. The integrand becomes $e^{-t^3}[1+\ell t^4/(4s)+O(\ell^2)]$, so

$$\frac1{\mathrm{Sh}}=\ell\left[\Gamma(4/3)+\frac{\Gamma(5/3)}{12s}\,\ell+O(\ell^2)\right].$$

Inverting,

$$\mathrm{Sh}=C\,\mathrm{Sc}^{1/3}\left[1-b\,\mathrm{Sc}^{-1/3}+O(\mathrm{Sc}^{-2/3})\right],\tag{3}$$

$$C=\frac{(s/3)^{1/3}}{\Gamma(4/3)},\qquad b=\frac{(3/s)^{1/3}\,\Gamma(5/3)}{12s\,\Gamma(4/3)}.$$

The constants are $C$ = 0.850 and $b$ = 0.0846. The leading term in dimensional form is

$$\boxed{k=C\,a^{1/2}\nu^{-1/6}D^{2/3}}\tag{4}$$

## Small Schmidt number

For $\mathrm{Sc}\ll1$ the integrand extends to $\eta\sim\mathrm{Sc}^{-1/2}$. The difference $2F-(\eta-\delta)^2$ is bounded, so replacing $2F$ by $(\eta-\delta)^2$ changes the integral by a relative amount $O(\mathrm{Sc})$. Then $1/\mathrm{Sh}=\tfrac12\sqrt{\pi/\mathrm{Sc}}+\delta+O(\mathrm{Sc}^{1/2})$, or

$$\mathrm{Sh}=2\sqrt{\frac{\mathrm{Sc}}{\pi}}\left[1-\beta\,\mathrm{Sc}^{1/2}+O(\mathrm{Sc})\right],\tag{5}$$

where $\beta=2\delta/\sqrt\pi$ = 0.642. The leading term, $k=2\sqrt{aD/\pi}$, contains no viscosity.

## The crossover in Schmidt number

Because $f'''<0$ and $f''>0$, we have $f''\le s$ and $f'\le1$. Therefore $F\le s\eta^3/6$ and $F\le\eta^2/2$, which makes both leading terms upper bounds on $k$.

They intersect at $\mathrm{Sc}_\times=(C\sqrt\pi/2)^6$ = 0.183, where (2) gives 80.6% of their common value. The first correction is below 5% for Sc above 4.84 in (3), and for Sc below 0.00607 in (5).

| Sc | Sh from (2) | Two terms of (5) | Two terms of (3) |
|---|---|---|---|
| 0.01 | 0.106 | 0.106 | 0.111 |
| 0.183 | 0.389 | 0.350 | 0.410 |
| 1 | 0.762 | 0.404 | 0.778 |
| 100 | 3.87 | negative | 3.87 |

At $\mathrm{Sc}=1$, comparing (1) with (2) gives $\mathrm{Sh}=1/s$.

## Strain rate, surface kinetics and pressure

Now let the wafer consume precursor at the first-order rate $J=k_sc_w$, where $c_w$ is the wall concentration. The transport equation is linear, so $J=k(c_\infty-c_w)$. Eliminating $c_w$,

$$J=\frac{k_sc_\infty}{1+\mathrm{Da}},\qquad \mathrm{Da}=\frac{k_s}{k}=\sqrt{\frac{a_\times}{a}},\qquad a_\times=\nu\left(\frac{k_s}{D\,\mathrm{Sh}}\right)^2.$$

The Damköhler number Da separates two regimes, which cross at $a=a_\times$:

- **Weak strain, $\mathrm{Da}\gg1$:** $J=kc_\infty(1-\mathrm{Da}^{-1}+\dots)$, and transport limits the flux.
- **Strong strain, $\mathrm{Da}\ll1$:** $J=k_sc_\infty(1-\mathrm{Da}+\dots)$, and the surface reaction limits it.

The sensitivity $\partial\ln J/\partial\ln a=\mathrm{Da}/[2(1+\mathrm{Da})]$ falls from 1/2 to zero between them.

To vary the pressure $p$, assume an ideal gas at fixed temperature and precursor mole fraction, with $\nu,D\propto1/p$ and constant $k_s$. Then Sc is fixed, $c_\infty\propto p$ and $\mathrm{Da}\propto(p/a)^{1/2}$. The flux scales as $p$ at low pressure and as $(ap)^{1/2}$ at high pressure. At fixed $a$, the crossover lies at $1/\mathrm{Da}^2$ times the operating pressure.

## Trimethylgallium in hydrogen

Take $a$ = 50 s⁻¹. We represent the mixture by a model gas with assumed values $\nu$ = 5 cm²/s and $D$ = 2 cm²/s; the results below belong to this model.

The viscous length is $L$ = 3.16 mm, and Sc = 2.5 lies above the crossover.

| Formula | $k$ (cm/s) | Excess over (2) |
|---|---|---|
| Integral (2) | 6.77 | reference |
| Leading term (4) | 7.30 | 7.8% |
| Two terms of (3) | 6.84 | 1.1% |

An assumed surface rate constant $k_s$ = 20 cm/s gives Da = 2.96, on the transport-limited side. The wafer then receives 74.7% of the perfectly absorbing flux, with a strain-rate sensitivity of 0.374. Reaching Da = 1 requires raising $a$ to 437 s⁻¹ at fixed pressure, or lowering the pressure to 0.114 times its value at fixed $a$.